# Bare and Inverse Transverse Response in Exchange Parameters and Adiabatic Magnons: a numerical check

```python
"""
Result under test: in a collinear ferromagnet the force-theorem magnon energy
    w_F = Delta*(1 - chi(q)/chi(0))       (exchange FIELDS are tilted)
and the adiabatic magnon energy
    w_M = Delta*(chi(0)/chi(q) - 1)       (MOMENTS are tilted)
obey 1/w_M = 1/w_F - 1/Delta: one stiffness D, different large-q energies.
chi: bare transverse response; Delta = I*m: exchange splitting; m: moment
<sigma_z> per site; I: local interaction. The Hamiltonian has -B.sigma/2.
Energies are in units of the hopping t, lengths in the lattice constant a.
For several sites per cell the matrices K_F = mB - B chi B and
K_M = m chi^-1 m - mB replace the scalars, with K theta = w m theta.
"""
import numpy as np
from types import SimpleNamespace
from scipy.linalg import eigh
from scipy.optimize import brentq, fsolve
from scipy.special import expit


def band(k):
    return -2.0 * (np.cos(k[0]) + np.cos(k[1]) + np.cos(k[2]))


def make_state(n_grid, filling, delta, temp, shift=0.5):
    x = 2 * np.pi * (np.arange(n_grid) + shift) / n_grid
    k = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1)
    e = band(k)

    def excess(mu):
        up = expit((mu - e + delta / 2) / temp)
        down = expit((mu - e - delta / 2) / temp)
        return np.mean(up + down) - filling

    mu = brentq(excess, -20 - delta, 20 + delta, xtol=1e-12)
    f_up = expit((mu - e + delta / 2) / temp)
    f_dn = expit((mu - e - delta / 2) / temp)
    return SimpleNamespace(k=k, e=e, mu=mu, f_up=f_up, f_dn=f_dn,
                           m=np.mean(f_up - f_dn), delta=delta,
                           temp=temp, filling=filling)


def chi(st, q, w=0.0):
    e_q = band(st.k + np.asarray(q)[:, None])
    f_q = expit((st.mu - e_q - st.delta / 2) / st.temp)
    return np.mean((st.f_up - f_q) / (e_q - st.e + st.delta - w))


def field_magnon(st, q):
    return st.delta - st.delta**2 * chi(st, q) / st.m


def moment_magnon(st, q):
    return st.m / chi(st, q) - st.delta


def pole(st, q, low, high):
    return brentq(lambda w: 1 - st.delta / st.m * chi(st, q, w),
                  low, high, xtol=1e-12)


def flip_moments(st, q):
    d = band(st.k + np.asarray(q)[:, None]) - st.e
    mean = np.mean(st.f_up * d) / np.mean(st.f_up)
    var = np.mean(st.f_up * (d - mean)**2) / np.mean(st.f_up)
    return mean, var


def stiffness(st):
    curvature = 2 * np.cos(st.k[0])
    velocity = 2 * np.sin(st.k[0])
    return np.mean((st.f_up + st.f_dn) * curvature / 2
                   - (st.f_up - st.f_dn) * velocity**2 / st.delta) / st.m


filling, delta, temp = 0.25, 14.0, 0.2
main = make_state(40, filling, delta, temp)
corner = np.pi * np.ones(3)
D = stiffness(main)
print(f"filling {filling} electrons/site, splitting {delta} t")
print(f"electronic temperature {temp} t")
print(f"moment m = {main.m:.6f} per site")
print(f"interaction I = Delta/m = {delta / main.m:.4f} t")
print(f"stiffness D (analytic) = {D:.5f} t a^2")

# Magnon energies along the cube diagonal, and the small-q laws.
for s in (0.1, 0.25, 0.5, 0.75, 1.0):
    q = s * corner
    w_f, w_m = field_magnon(main, q), moment_magnon(main, q)
    w_p = pole(main, q, 0.0, flip_moments(main, q)[0] + 1e-6)
    print(f"q={s:.2f}pi(111): w_F={w_f:.4f} w_M={w_m:.4f} pole={w_p:.4f} t")
    assert w_m > w_f > 0
q_small = np.array([0.05, 0.0, 0.0])
d_f = field_magnon(main, q_small) / 0.05**2
d_m = moment_magnon(main, q_small) / 0.05**2
d_p = pole(main, q_small, -0.1, 0.1) / 0.05**2
print(f"w/q^2 at q=0.05/a: F {d_f:.5f}, M {d_m:.5f}, pole {d_p:.5f} t a^2")
assert max(abs(d_f - D), abs(d_m - D), abs(d_p - D)) < 3e-3
q_mid = np.array([0.2, 0.0, 0.0])
gap = moment_magnon(main, q_mid) - field_magnon(main, q_mid)
quartic = gap * delta / (D**2 * 0.2**4)
print(f"(w_M-w_F)*Delta/(D^2 q^4) at q=0.2/a: {quartic:.4f}")
assert abs(quartic - 1) < 0.05

# The stiffness formula with both spin bands partly filled.
weak = make_state(40, 0.6, 4.0, 0.3)
q_weak = np.array([0.03, 0.0, 0.0])
D_weak = stiffness(weak)
weak_values = [field_magnon(weak, q_weak) / 0.03**2,
               moment_magnon(weak, q_weak) / 0.03**2,
               pole(weak, q_weak, -0.1, 0.1) / 0.03**2]
assert np.mean(weak.f_dn) > 0.01
assert np.max(np.abs(np.array(weak_values) - D_weak)) < 5e-3
print("partly polarized case: filling 0.6, splitting 4 t, temp. 0.3 t")
print(f"  m = {weak.m:.5f}, D analytic = {D_weak:.5f} t a^2")
print("  w/q^2 F, M, pole = "
      + ", ".join(f"{v:.5f}" for v in weak_values) + " t a^2")


# Direct free energies of conical spirals, with fields (bx, bz).
def spiral(st, q, bx, bz):
    e_q = band(st.k + np.asarray(q)[:, None])
    hz, hx = (st.e - e_q - bz) / 2, -bx / 2
    r = np.sqrt(hz**2 + hx**2)
    low, high = (st.e + e_q) / 2 - r, (st.e + e_q) / 2 + r

    def excess(mu):
        return np.mean(expit((mu - low) / st.temp)
                       + expit((mu - high) / st.temp)) - st.filling

    mu = brentq(excess, -40, 40, xtol=1e-12)
    omega = -st.temp * np.mean(np.logaddexp(0, (mu - low) / st.temp)
                               + np.logaddexp(0, (mu - high) / st.temp))
    diff = expit((mu - high) / st.temp) - expit((mu - low) / st.temp)
    return omega + mu * st.filling, np.mean(diff * hx / r), np.mean(diff * hz / r)


def total_energy(st, q, bx, bz):
    f, mx, mz = spiral(st, q, bx, bz)
    interaction = st.delta / st.m
    return f + (bx * mx + bz * mz) / 2 - interaction * (mx**2 + mz**2) / 4


def moment_energy(st, q, angle):
    sn, cs = np.sin(angle), np.cos(angle)

    def residual(b):
        _, mx, mz = spiral(st, q, b[0], b[1])
        return [mx * cs - mz * sn,
                b[0] * sn + b[1] * cs - st.delta / st.m * np.hypot(mx, mz)]

    b = fsolve(residual, [1.3 * st.delta * sn, st.delta * cs], xtol=1e-12)
    assert np.max(np.abs(residual(b))) < 1e-8
    return total_energy(st, q, b[0], b[1])


def curvature_energy(energy, reference, m):
    a = [4 * (energy(h) - reference) / (h**2 * m) for h in (0.1, 0.05)]
    return (4 * a[1] - a[0]) / 3


small = make_state(16, filling, delta, temp)
for s in (0.5, 1.0):
    q = s * corner
    direct_f = curvature_energy(
        lambda h: spiral(small, q, delta * np.sin(h), delta * np.cos(h))[0],
        spiral(small, q, 0.0, delta)[0], small.m)
    direct_m = curvature_energy(lambda h: moment_energy(small, q, h),
                                total_energy(small, q, 0.0, delta), small.m)
    assert abs(direct_f / field_magnon(small, q) - 1) < 5e-4
    assert abs(direct_m / moment_magnon(small, q) - 1) < 5e-4
    print(f"spiral energies, 16^3 k, q={s}pi(111): "
          f"F {direct_f:.4f}, M {direct_m:.4f} t")
_, mx, mz = spiral(small, corner, delta * np.sin(0.01), delta * np.cos(0.01))
lag = np.arctan2(mx, mz) / 0.01
assert abs(lag - chi(small, corner) * delta / small.m) < 1e-3
print(f"moment angle / field angle at pi(111): {lag:.4f}")

# Pair exchange from rotating two fields in a periodic 4x4x4 cell.
cell = make_state(4, filling, delta, temp, shift=0.0)
hop = np.zeros((64, 64))
for x in range(4):
    for y in range(4):
        for z in range(4):
            i = 16 * x + 4 * y + z
            for j in (16 * ((x + 1) % 4) + 4 * y + z,
                      16 * x + 4 * ((y + 1) % 4) + z,
                      16 * x + 4 * y + (z + 1) % 4):
                hop[i, j] = hop[j, i] = -1.0


def grand_potential(angle_0, angle_1):
    angles = np.zeros(64)
    angles[0], angles[16] = angle_0, angle_1
    bz, bx = np.diag(delta * np.cos(angles)), np.diag(delta * np.sin(angles))
    h = np.block([[hop - bz / 2, -bx / 2], [-bx / 2, hop + bz / 2]])
    levels = np.linalg.eigvalsh(h)
    return -temp * np.sum(np.logaddexp(0, (cell.mu - levels) / temp))


h = 0.02
mixed = (grand_potential(h, h) - grand_potential(h, -h)
         - grand_potential(-h, h) + grand_potential(-h, -h)) / (4 * h**2)
chi_pair = np.mean([chi(cell, q) * np.cos(q[0]) for q in cell.k.T])
assert abs(-mixed / (delta**2 * chi_pair / 2) - 1) < 3e-3
print(f"64-site cell J1: rotation {-mixed:.6f}, "
      f"response {delta**2 * chi_pair / 2:.6f} t")

# Real-space exchange parameters, E = -(1/2) sum J_ij e_i.e_j.
nq = 10
j_f, j_m = np.zeros((nq,) * 3), np.zeros((nq,) * 3)
cache = {}
for index in np.ndindex(nq, nq, nq):
    key = tuple(sorted(min(i, nq - i) for i in index))
    if key not in cache:
        cache[key] = chi(main, 2 * np.pi * np.array(key) / nq)
    j_f[index] = delta**2 * cache[key] / 2
    j_m[index] = -main.m**2 / (2 * cache[key])
j_f, j_m = np.fft.ifftn(j_f).real, np.fft.ifftn(j_m).real
r = np.fft.fftfreq(nq) * nq
r2 = r[:, None, None]**2 + r[None, :, None]**2 + r[None, None, :]**2
for label, site in (("100", (1, 0, 0)), ("110", (1, 1, 0)), ("200", (2, 0, 0))):
    print(f"J({label}): F {j_f[site]:.6f}, M {j_m[site]:.6f} t")
D_jf, D_jm = np.sum(j_f * r2) / (3 * main.m), np.sum(j_m * r2) / (3 * main.m)
print(f"D from sum J R^2/(3m): F {D_jf:.5f}, M {D_jm:.5f} t a^2")
assert max(abs(D_jf / D - 1), abs(D_jm / D - 1)) < 5e-3

# Nonlinear real-time spin dynamics in the spiral frame against the pole.
tiny = make_state(8, filling, delta, temp)
e_q = band(tiny.k + corner[:, None])
polar = tiny.f_up - expit((tiny.mu - e_q - delta / 2) / temp)
interaction = delta / tiny.m
splitting = tiny.e - e_q


def spin_rate(sp, sz):
    hp = -interaction * sp.mean() / 2
    hz2 = splitting - interaction * sz.mean()
    return 1j * hz2 * sp - 2j * hp * sz, 2 * np.imag(np.conj(hp) * sp)


sp, sz = polar * np.sin(0.01) + 0j, polar * np.cos(0.01)
dt, steps, track = 0.01, 2000, []
for _ in range(steps):
    track.append(sp.mean())
    a1, b1 = spin_rate(sp, sz)
    a2, b2 = spin_rate(sp + dt * a1 / 2, sz + dt * b1 / 2)
    a3, b3 = spin_rate(sp + dt * a2 / 2, sz + dt * b2 / 2)
    a4, b4 = spin_rate(sp + dt * a3, sz + dt * b3)
    sp = sp + dt * (a1 + 2 * a2 + 2 * a3 + a4) / 6
    sz = sz + dt * (b1 + 2 * b2 + 2 * b3 + b4) / 6
w_time = -np.polyfit(dt * np.arange(steps), np.unwrap(np.angle(track)), 1)[0]
w_pole = pole(tiny, corner, 0.0, flip_moments(tiny, corner)[0] + 1e-6)
print(f"8^3 k, pi(111): real time {w_time:.4f}, pole {w_pole:.4f} t")
assert abs(w_time / w_pole - 1) < 2e-3

# Large-splitting laws for a fully polarized band.
strong = make_state(24, filling, 1000.0, temp)
d_mean, d_var = flip_moments(strong, corner)
s_f, s_m = field_magnon(strong, corner), moment_magnon(strong, corner)
s_p = pole(strong, corner, 0.0, d_mean + 1e-6)
ratio_1 = (s_m - s_f) * 1000.0 / d_mean**2
ratio_2 = (s_m - s_p) * 1000.0**2 / (d_var * d_mean)
print(f"pi(111), Delta=1000 t: <d> = {d_mean:.4f} t, s^2 = {d_var:.4f} t^2")
print(f"(w_M-w_F)*Delta/<d>^2 = {ratio_1:.4f}")
print(f"(w_M-pole)*Delta^2/(s^2<d>) = {ratio_2:.4f}")
assert abs(ratio_1 - 1) < 0.05 and abs(ratio_2 - 1) < 0.05

# Dimerized chain: two sites per cell with unequal exchange fields.
fields, t_in, t_out, n_cell, temp_c = np.array([5.0, 7.0]), 1.0, 0.4, 0.6, 0.1
k_chain = 2 * np.pi * (np.arange(600) + 0.5) / 600


def chain_bands(k, spin):
    ham = np.zeros((len(k), 2, 2), complex)
    ham[:, 0, 0], ham[:, 1, 1] = -spin * fields / 2
    ham[:, 0, 1] = -(t_in * np.exp(0.5j * k) + t_out * np.exp(-0.5j * k))
    ham[:, 1, 0] = np.conj(ham[:, 0, 1])
    return np.linalg.eigh(ham)


e_up, u_up = chain_bands(k_chain, 1)
e_dn, u_dn = chain_bands(k_chain, -1)
mu_c = brentq(lambda mu: (expit((mu - e_up) / temp_c).sum()
                          + expit((mu - e_dn) / temp_c).sum()) / 600 - n_cell,
              -20, 20, xtol=1e-13)
occ_up = expit((mu_c - e_up) / temp_c)
occ_dn = expit((mu_c - e_dn) / temp_c)
m_site = (np.einsum("kn,kan->a", occ_up, abs(u_up)**2)
          - np.einsum("kn,kan->a", occ_dn, abs(u_dn)**2)) / 600


def chain_chi(q, w=0.0):
    e_q, u_q = chain_bands(k_chain + q, -1)
    occ_q = expit((mu_c - e_q) / temp_c)
    weight = ((occ_up[:, :, None] - occ_q[:, None, :])
              / (e_q[:, None, :] - e_up[:, :, None] - w))
    pair = np.conj(u_up)[:, :, :, None] * u_q[:, :, None, :]
    return np.einsum("knm,kanm,kbnm->ab", weight, pair, np.conj(pair)) / 600


def chain_matrices(q):
    x = chain_chi(q)
    k_f = np.diag(m_site * fields) - fields[:, None] * x * fields
    k_m = (m_site[:, None] * np.linalg.inv(x) * m_site
           - np.diag(m_site * fields))
    return (k_f + k_f.conj().T) / 2, (k_m + k_m.conj().T) / 2


def chain_pole(q, high):
    def smallest(w):
        return np.linalg.eigvalsh(np.diag(m_site / fields) - chain_chi(q, w))[0]
    return brentq(smallest, 0.0, high, xtol=1e-14)


assert np.max(np.abs(chain_chi(0.0) @ fields - m_site)) < 1e-10
print("chain: B = 5, 7 t; hoppings 1, 0.4 t; 0.6 electrons/cell; temp. 0.1 t")
print(f"chain moments: {m_site[0]:.5f}, {m_site[1]:.5f}")
for q in (0.5, 1.5, np.pi):
    k_f, k_m = chain_matrices(q)
    w_f = eigh(k_f, np.diag(m_site), eigvals_only=True)[0]
    w_m = eigh(k_m, np.diag(m_site), eigvals_only=True)[0]
    shift = 1 / w_f - 1 / w_m
    assert w_f > 0 and 1 / 7 - 1e-8 <= shift <= 1 / 5 + 1e-8
    print(f"chain q={q:.3f}/a: w_F={w_f:.5f} w_M={w_m:.5f} t, "
          f"1/w_F-1/w_M={shift:.5f}/t")
q = 0.02
k_f, k_m = chain_matrices(q)
w_f = eigh(k_f, np.diag(m_site), eigvals_only=True)[0]
w_m = eigh(k_m, np.diag(m_site), eigvals_only=True)[0]
w_p = chain_pole(q, 1.5 * w_m)
rigid_f = np.sum(k_f).real / np.sum(m_site) / q**2
rigid_m = np.sum(k_m).real / np.sum(m_site) / q**2
print(f"chain relaxed w/q^2, q=0.02/a: F {w_f / q**2:.5f}, "
      f"M {w_m / q**2:.5f}, pole {w_p / q**2:.5f} t a^2")
print(f"chain rigid-spiral w/q^2: F {rigid_f:.5f}, M {rigid_m:.5f} t a^2")
assert abs(w_f / w_m - 1) < 1e-3 and abs(w_p / w_m - 1) < 2e-3
assert rigid_m / rigid_f - 1 > 0.03

print("all tests passed")
```

It prints:

```
filling 0.25 electrons/site, splitting 14.0 t
electronic temperature 0.2 t
moment m = 0.250000 per site
interaction I = Delta/m = 56.0000 t
stiffness D (analytic) = 0.38492 t a^2
q=0.10pi(111): w_F=0.1130 w_M=0.1140 pole=0.1137 t
q=0.25pi(111): w_F=0.6754 w_M=0.7097 pole=0.6994 t
q=0.50pi(111): w_F=2.2509 w_M=2.6821 pole=2.5975 t
q=0.75pi(111): w_F=3.6607 w_M=4.9568 pole=4.8365 t
q=1.00pi(111): w_F=4.1828 w_M=5.9649 pole=5.8714 t
w/q^2 at q=0.05/a: F 0.38484, M 0.38487, pole 0.38486 t a^2
(w_M-w_F)*Delta/(D^2 q^4) at q=0.2/a: 0.9945
partly polarized case: filling 0.6, splitting 4 t, temp. 0.3 t
  m = 0.45866, D analytic = -0.05524 t a^2
  w/q^2 F, M, pole = -0.05523, -0.05523, -0.05522 t a^2
spiral energies, 16^3 k, q=0.5pi(111): F 2.2503, M 2.6812 t
spiral energies, 16^3 k, q=1.0pi(111): F 4.1821, M 5.9636 t
moment angle / field angle at pi(111): 0.7013
64-site cell J1: rotation 0.043077, response 0.043082 t
J(100): F 0.044137, M 0.062839 t
J(110): F 0.001413, M -0.001699 t
J(200): F 0.000310, M -0.001420 t
D from sum J R^2/(3m): F 0.38492, M 0.38492 t a^2
8^3 k, pi(111): real time 5.8208, pole 5.8208 t
pi(111), Delta=1000 t: <d> = 6.2014 t, s^2 = 4.9920 t^2
(w_M-w_F)*Delta/<d>^2 = 0.9923
(w_M-pole)*Delta^2/(s^2<d>) = 0.9907
chain: B = 5, 7 t; hoppings 1, 0.4 t; 0.6 electrons/cell; temp. 0.1 t
chain moments: 0.18339, 0.41661
chain q=0.500/a: w_F=0.01925 w_M=0.01931 t, 1/w_F-1/w_M=0.16013/t
chain q=1.500/a: w_F=0.15399 w_M=0.15784 t, 1/w_F-1/w_M=0.15856/t
chain q=3.142/a: w_F=0.36372 w_M=0.38543 t, 1/w_F-1/w_M=0.15484/t
chain relaxed w/q^2, q=0.02/a: F 0.07807, M 0.07807, pole 0.07807 t a^2
chain rigid-spiral w/q^2: F 0.11103, M 0.12677 t a^2
all tests passed
```
